# Electrostatic interface phonons of a GaAs slab between nonpolar dielectrics: verification in Python

```python
"""
Interface phonons of a polar slab between nonpolar dielectrics.

Result under test: a slab of thickness d with dielectric function
    eps(w) = eps_inf (w^2 - wL^2) / (w^2 - wT^2)
between claddings of constant permittivity eps_1, eps_2 has two interface
modes at in-plane wavevector q, given by eps(w) = -eta with
    eta^2 - (eps_1 + eps_2) coth(q d) eta + eps_1 eps_2 = 0.
For eps_1 = eps_2 = eps_b: eta = eps_b coth(qd/2) (even potential, lower
branch) and eta = eps_b tanh(qd/2) (odd potential, upper branch). These merge
as exp(-q d). For unequal claddings a finite gap remains.

Independent road: finite elements for div(eps grad phi) = 0, arranged as a
matrix eigenproblem for w^2. Frequencies are expressed as energies hbar*w
in meV; wT, wL are the bulk transverse and longitudinal optical phonons.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

# Rough inputs for GaAs and a diamond-like cladding
E_TO, E_LO = 33.0, 36.0          # meV
EPS_INF, EPS_B, EPS_VAC = 11.0, 6.0, 1.0
THICKNESS = 10.0                 # nm
MASS_RATIO = 0.067               # electron mass / free mass
NONPARABOLICITY = 0.6            # 1/eV
LATTICE_CONSTANT = 0.565         # nm
E_LO_EDGE = 30.0                 # meV, LO phonon at the zone edge
LIFETIME = 2.0                   # ps, optical phonon at room temperature
SHEET_LOW, SHEET_CHANNEL = 1e10, 1e12   # electrons per cm^2

GAP2 = E_LO**2 - E_TO**2         # meV^2


def energy_from_eta(eta):
    """Solve eps(w) = -eta for the phonon energy."""
    return np.sqrt(E_TO**2 + EPS_INF * GAP2 / (EPS_INF + eta))


def equal_branches(qd, eps_b):
    """Lower (even) and upper (odd) branch for equal claddings."""
    t = np.tanh(qd / 2)
    return np.array([energy_from_eta(eps_b / t), energy_from_eta(eps_b * t)])


def unequal_branches(qd, eps_1, eps_2):
    half_sum = (eps_1 + eps_2) / (2 * np.tanh(qd))
    root = np.sqrt(half_sum**2 - eps_1 * eps_2)
    return np.array([energy_from_eta(half_sum + root),
                     energy_from_eta(half_sum - root)])


def squared_splitting(qd, eps_b):
    decay = np.exp(-qd)
    return (4 * EPS_INF * eps_b * GAP2 * decay
            / ((EPS_INF + eps_b)**2 - (EPS_INF - eps_b)**2 * decay**2))


def asymptotic_splitting(qd, eps_b):
    single = energy_from_eta(eps_b)
    return (2 * EPS_INF * eps_b * GAP2 * np.exp(-qd)
            / (single * (EPS_INF + eps_b)**2))


def finite_element_modes(qd, eps_1, eps_2, n_slab=160, n_clad=300):
    """Two interface energies and potentials; lengths in units of d."""
    q = qd
    h = np.concatenate([np.full(n_clad, 12 / q / n_clad),
                        np.full(n_slab, 1 / n_slab),
                        np.full(n_clad, 12 / q / n_clad)])
    clad = np.concatenate([np.full(n_clad, eps_1), np.zeros(n_slab),
                           np.full(n_clad, eps_2)])
    slab = np.concatenate([np.zeros(n_clad), np.ones(n_slab),
                           np.zeros(n_clad)])

    def assemble(weight):
        size = len(h) + 1
        matrix = np.zeros((size, size))
        i = np.arange(len(h))
        on_site = weight * (1 / h + q**2 * h / 3)
        coupling = weight * (-1 / h + q**2 * h / 6)
        matrix[i, i] += on_site
        matrix[i + 1, i + 1] += on_site
        matrix[i, i + 1] += coupling
        matrix[i + 1, i] += coupling
        return matrix[1:-1, 1:-1]      # potential vanishes far away

    k_clad, k_slab = assemble(clad), assemble(slab)
    values, vectors = eigh(E_TO**2 * k_clad + EPS_INF * E_LO**2 * k_slab,
                           k_clad + EPS_INF * k_slab)
    energies = np.sqrt(values)
    first = 2 * (n_clad - 1)
    # roots at E_TO are spurious; roots at E_LO are confined LO modes
    assert np.all(abs(energies[:first] - E_TO) < 1e-6)
    assert np.all(abs(energies[first + 2:] - E_LO) < 1e-6)
    pair = energies[first:first + 2]
    assert E_TO + 1e-3 < pair[0] < pair[1] < E_LO - 1e-3
    return pair, vectors[:, first:first + 2]


# Equal claddings: energies, parity, splitting and its exponential law
numeric = {}
largest_error = 0.0
for eps_b, qd in [(EPS_B, 0.02), (EPS_B, 0.5), (EPS_B, 1.0), (EPS_B, 2.5),
                  (EPS_B, 5.0), (EPS_B, 7.0), (2.0, 0.5), (2.0, 2.0)]:
    pair, potential = finite_element_modes(qd, eps_b, eps_b)
    numeric[eps_b, qd] = pair
    error = np.max(abs(pair - equal_branches(qd, eps_b)))
    largest_error = max(largest_error, error)
    # linear elements: relative error of order (q h)^2 / 24, about 1e-4
    assert error < 2e-4
    for column, parity in ((0, 1), (1, -1)):
        f = potential[:, column]
        assert abs(f @ f[::-1] / (f @ f) - parity) < 1e-4
    difference = pair[1]**2 - pair[0]**2
    assert abs(difference / squared_splitting(qd, eps_b) - 1) < 2e-3
    if qd >= 5:
        ratio = (pair[1] - pair[0]) / asymptotic_splitting(qd, eps_b)
        assert abs(ratio - 1) < 2e-3

# Thin-slab limits; next order in qd is about 2 percent here
thin = 0.02
low, high = numeric[EPS_B, thin]
rise = EPS_INF * GAP2 * thin / (2 * EPS_B)
drop = EPS_B * GAP2 * thin / (2 * EPS_INF)
assert abs((low**2 - E_TO**2) / rise - 1) < 0.03
assert abs((E_LO**2 - high**2) / drop - 1) < 0.03

# Unequal claddings: the branches do not merge
for qd in (0.5, 2.0, 7.0):
    pair, _ = finite_element_modes(qd, EPS_B, EPS_VAC)
    error = np.max(abs(pair - unequal_branches(qd, EPS_B, EPS_VAC)))
    largest_error = max(largest_error, error)
    assert error < 2e-4
unequal_numeric = pair
single_b, single_vac = energy_from_eta(EPS_B), energy_from_eta(EPS_VAC)
assert abs((pair[1] - pair[0]) - (single_vac - single_b)) < 5e-4

# Wavevector transferred at the emission threshold, electron left at rest
energy_joule = single_b * 1e-3 * const.e
q_emit = np.sqrt(2 * MASS_RATIO * const.m_e * energy_joule) / const.hbar * 1e-9
qd_emit = q_emit * THICKNESS
q_increase = np.sqrt(1 + NONPARABOLICITY * single_b * 1e-3) - 1

# Retardation: transverse-magnetic slab modes with the speed of light kept
hbar_c = const.hbar * const.c / const.e * 1e12      # meV nm


def retarded_energy(qd, odd_potential):
    q = qd / THICKNESS

    def mismatch(energy):
        eps = EPS_INF * (energy**2 - E_LO**2) / (energy**2 - E_TO**2)
        k0 = energy / hbar_c
        inside = np.sqrt(q**2 - eps * k0**2)
        outside = np.sqrt(q**2 - EPS_B * k0**2)
        t = np.tanh(inside * THICKNESS / 2)
        if odd_potential:
            return EPS_B * inside * t + eps * outside
        return EPS_B * inside + eps * outside * t
    return brentq(mismatch, E_TO + 1e-6, E_LO - 1e-6, xtol=1e-12)


retarded = np.array([retarded_energy(0.5, False), retarded_energy(0.5, True)])
retardation_shift = retarded - equal_branches(0.5, EPS_B)
assert np.max(abs(retardation_shift)) < 0.01 * np.diff(
    equal_branches(0.5, EPS_B))[0]
qd_light = np.sqrt(EPS_B) * single_b / hbar_c * THICKNESS


def lo_dispersion_drop(qd):
    q = qd / THICKNESS
    return (E_LO - E_LO_EDGE) * np.sin(q * LATTICE_CONSTANT / 4)**2


linewidth = const.hbar / (LIFETIME * 1e-12) / const.e * 1e3
qd_resolved = brentq(lambda x: np.diff(equal_branches(x, EPS_B))[0]
                     - linewidth, 0.01, 20)


def plasma_energy(sheet_density):
    density = sheet_density * 1e4 / (THICKNESS * 1e-9)
    frequency = np.sqrt(density * const.e**2 / (
        const.epsilon_0 * EPS_INF * MASS_RATIO * const.m_e))
    return const.hbar * frequency / const.e * 1e3


# Local Drude term -eps_inf * wp^2 / w^2 added to the slab response.
# This is a formal exercise, not an estimate of the real shift: at threshold
# the carriers respond resonantly, by single-electron excitation, and the
# density of a single subband does not couple to the odd potential.
eta_odd = EPS_B * np.tanh(qd_emit / 2)
plasma2 = plasma_energy(SHEET_LOW)**2
roots = np.roots([EPS_INF + eta_odd,
                  -(EPS_INF * (E_LO**2 + plasma2) + eta_odd * E_TO**2),
                  EPS_INF * plasma2 * E_TO**2])
drude_shift = np.sqrt(np.max(roots.real)) - energy_from_eta(eta_odd)

print(f"TO, LO phonon energies (rough): {E_TO:.1f}, {E_LO:.1f} meV")
print(f"eps_inf, cladding eps_b (rough): {EPS_INF:.1f}, {EPS_B:.1f}")
print(f"static slab permittivity: {EPS_INF * E_LO**2 / E_TO**2:.2f}")
print(f"slab thickness: {THICKNESS:.1f} nm")
print(f"E_LO^2 - E_TO^2: {GAP2:.1f} meV^2")
print(f"merged energy, equal claddings: {single_b:.3f} meV")
print(f"merged frequency: {energy_joule / const.h * 1e-12:.3f} THz")
print(f"tanh(qd/2) at qd=1: {np.tanh(0.5):.5f}")
print(f"slab eps at qd=1, even: {-EPS_B / np.tanh(0.5):.4f}")
print(f"slab eps at qd=1, odd: {-EPS_B * np.tanh(0.5):.4f}")
print("qd; q (1/nm); even, odd, splitting, asymptotic splitting (meV)")
for qd in (0.5, 1.0, qd_emit, 5.0, 7.0):
    even, odd = equal_branches(qd, EPS_B)
    print(f"{qd:.3f}; {qd / THICKNESS:.4f}; {even:.4f}, {odd:.4f}, "
          f"{odd - even:.5f}, {asymptotic_splitting(qd, EPS_B):.5f}")
print("finite elements: qd; even, odd, splitting (meV)")
for qd in (0.5, 1.0, 5.0, 7.0):
    even, odd = numeric[EPS_B, qd]
    print(f"{qd:.1f}; {even:.4f}, {odd:.4f}, {odd - even:.5f}")
print(f"largest finite-element difference: {largest_error:.1e} meV")
print(f"vacuum-side single-interface energy: {single_vac:.3f} meV")
print(f"gap left, eps 6 and vacuum: {single_vac - single_b:.3f} meV")
print(f"same gap, finite elements at qd=7: "
      f"{unequal_numeric[1] - unequal_numeric[0]:.3f} meV")
print(f"electron mass ratio (rough): {MASS_RATIO:.3f}")
print(f"threshold emission wavevector: {q_emit:.4f} 1/nm")
print(f"nonparabolicity (rough): {NONPARABOLICITY:.1f} 1/eV")
print(f"its increase of that wavevector (bulk, no confinement): {100 * q_increase:.2f} percent")
print(f"retardation shift at qd=0.5, even: {retardation_shift[0]:.1e} meV")
print(f"retardation shift at qd=0.5, odd: {retardation_shift[1]:.1e} meV")
print(f"qd at the cladding light line: {qd_light:.1e}")
print(f"lattice constant (rough): {LATTICE_CONSTANT:.3f} nm")
print(f"zone-edge LO energy (rough): {E_LO_EDGE:.1f} meV")
print(f"bulk LO drop at threshold q: {lo_dispersion_drop(qd_emit):.4f} meV")
print(f"bulk LO drop at qd=5: {lo_dispersion_drop(5.0):.4f} meV")
print(f"phonon lifetime at 300 K (rough): {LIFETIME:.1f} ps")
print(f"phonon linewidth hbar/lifetime: {linewidth:.3f} meV")
print(f"qd where splitting equals linewidth: {qd_resolved:.2f}")
for sheet in (SHEET_LOW, SHEET_CHANNEL):
    print(f"plasma energy at {sheet:.0e} cm^-2: {plasma_energy(sheet):.2f} meV")
print(f"Drude formula (invalid here), odd mode, threshold q, {SHEET_LOW:.0e} cm^-2: "
      f"{drude_shift:.4f} meV")
print("finished without a failed check")
```

Printed output:

```
TO, LO phonon energies (rough): 33.0, 36.0 meV
eps_inf, cladding eps_b (rough): 11.0, 6.0
static slab permittivity: 13.09
slab thickness: 10.0 nm
E_LO^2 - E_TO^2: 207.0 meV^2
merged energy, equal claddings: 34.971 meV
merged frequency: 8.456 THz
tanh(qd/2) at qd=1: 0.46212
slab eps at qd=1, even: -12.9837
slab eps at qd=1, odd: -2.7727
qd; q (1/nm); even, odd, splitting, asymptotic splitting (meV)
0.500; 0.0500; 33.9580, 35.6596, 1.70159, 1.63982
1.000; 0.1000; 34.4084, 35.4165, 1.00806, 0.99460
2.480; 0.2480; 34.8543, 35.0809, 0.22660, 0.22644
5.000; 0.5000; 34.9614, 34.9797, 0.01822, 0.01822
7.000; 0.7000; 34.9693, 34.9718, 0.00247, 0.00247
finite elements: qd; even, odd, splitting (meV)
0.5; 33.9579, 35.6596, 1.70162
1.0; 34.4084, 35.4164, 1.00808
5.0; 34.9614, 34.9796, 0.01821
7.0; 34.9694, 34.9718, 0.00246
largest finite-element difference: 4.9e-05 meV
vacuum-side single-interface energy: 35.760 meV
gap left, eps 6 and vacuum: 0.789 meV
same gap, finite elements at qd=7: 0.789 meV
electron mass ratio (rough): 0.067
threshold emission wavevector: 0.2480 1/nm
nonparabolicity (rough): 0.6 1/eV
its increase of that wavevector (bulk, no confinement): 1.04 percent
retardation shift at qd=0.5, even: -2.7e-05 meV
retardation shift at qd=0.5, odd: -1.8e-05 meV
qd at the cladding light line: 4.3e-03
lattice constant (rough): 0.565 nm
zone-edge LO energy (rough): 30.0 meV
bulk LO drop at threshold q: 0.0074 meV
bulk LO drop at qd=5: 0.0299 meV
phonon lifetime at 300 K (rough): 2.0 ps
phonon linewidth hbar/lifetime: 0.329 meV
qd where splitting equals linewidth: 2.11
plasma energy at 1e+10 cm^-2: 4.33 meV
plasma energy at 1e+12 cm^-2: 43.25 meV
Drude formula (invalid here), odd mode, threshold q, 1e+10 cm^-2: 0.0212 meV
finished without a failed check
```
